\section*{Residual fields in an A/B supercell with two unequal interfaces}

I stack oxide A (Al$_2$O$_3$) and oxide B (SiO$_2$) along $z$ and repeat the pair periodically. The two interfaces carry different oxygen terminations of equal formal charge. I want the field that this inequality leaves in each slab, and the way to recover the potential step of each interface separately.

\subsection*{Premises and conventions}

Let $V(z)$ be the electrostatic potential after averaging over the plane and over the bulk repeat length, with $E=-dV/dz$. Slab A fills $-L_A<z<0$ and slab B fills $0<z<L_B$. Interface 1 lies at $z=0$. Interface 2 lies at $z=L_B$, where B meets the next image of A.

I assume the following.

\begin{enumerate}
\item $V$ is periodic with period $L_A+L_B$; no external potential drop is applied.
\item Each slab is a linear dielectric with relative permittivity $\varepsilon_A$ or $\varepsilon_B$ along $z$. It has no polarization at zero field and no charge in its interior. The permittivities include ionic response if the ions are relaxed, and electronic response alone if they are held fixed.
\item I group the layers of each slab into neutral repeat units without a dipole at zero field. The charge per area left over at interface $i$ is its formal charge $\sigma_i$. No electrons move between the interfaces.
\item The step $\Delta_i$ is the potential on the B side minus that on the A side, both extrapolated to the interface plane. It doesn't depend on the slab fields.
\end{enumerate}

Both steps are thus counted from A to B, although along $+z$ I cross interface 2 from B to A.

\subsection*{Why equal charge still allows unequal steps}

The cell is neutral, so $\sigma_1+\sigma_2=0$. The terminations have equal formal charge, so $\sigma_1=\sigma_2$. Together these give
\begin{equation}
\sigma_1=\sigma_2=0 .
\end{equation}

This fixes the net charge at an interface but not its first moment. To see what the moment does, I take one interface at zero slab field. Let $s$ be the distance from the interface plane, positive towards B, and $\rho_i(s)$ the averaged total charge density, which is localized and integrates to zero. Poisson's equation, integrated once from the field-free A side, gives
\begin{equation}
\frac{dV}{ds}=-\frac{1}{\varepsilon_0}\int_{-\infty}^{s}\rho_i(s')\,ds' .
\end{equation}
I integrate again across the interface, by parts. The boundary term vanishes because the charge is localized and its integral is zero. What remains is
\begin{equation}
\Delta_i=\frac{1}{\varepsilon_0}\int_{-\infty}^{\infty}s\,\rho_i(s)\,ds=\frac{p_i}{\varepsilon_0},
\label{eq:dipole}
\end{equation}
where $p_i$ is the dipole moment per area, positive when it points from A to B. Two terminations with the same charge but different $p_i$ therefore have different steps.

\subsection*{The two field equations}

Inside a slab there is no free charge, so the displacement is constant there, and by linearity so is the field. I call the fields $E_A$ and $E_B$. Gauss's law across either interface, with $\sigma_i=0$, makes the displacement the same on both sides:
\begin{equation}
\varepsilon_A E_A=\varepsilon_B E_B .
\label{eq:disp}
\end{equation}

Now I follow the potential through one period, starting at the left edge of A. It changes by $-E_AL_A$ in A, by $+\Delta_1$ at interface 1, by $-E_BL_B$ in B, and by $-\Delta_2$ at interface 2, which is crossed from B to A. Periodicity requires the sum to vanish:
\begin{equation}
E_AL_A+E_BL_B=\Delta_1-\Delta_2 .
\label{eq:closure}
\end{equation}

Equation \eqref{eq:disp} gives $E_B=(\varepsilon_A/\varepsilon_B)E_A$. Inserting this in \eqref{eq:closure} and dividing by the factor of $E_A$, which is positive, I get
\begin{equation}
\boxed{\;E_A=\frac{\Delta_1-\Delta_2}{L_A+L_B\,\varepsilon_A/\varepsilon_B},\qquad
E_B=\frac{\Delta_1-\Delta_2}{L_B+L_A\,\varepsilon_B/\varepsilon_A}\;}
\label{eq:field}
\end{equation}

Both fields have the sign of $\Delta_1-\Delta_2$, and both vanish if and only if the steps are equal. For an electron, with potential energy $-eV$, the slopes of the band edges are $+eE_A$ and $+eE_B$.

\subsection*{What the raw line-up measures}

I set $V=0$ at the A side of interface 1. The profiles are then
\begin{equation}
V_A(z)=-E_Az,\qquad V_B(z)=\Delta_1-E_Bz .
\label{eq:profiles}
\end{equation}
Suppose I read the line-up from one point $z_A<0$ inside A and one point $z_B>0$ inside B. With \eqref{eq:disp},
\begin{equation}
V_B(z_B)-V_A(z_A)=\Delta_1-E_A\left(|z_A|+\frac{\varepsilon_A}{\varepsilon_B}z_B\right).
\end{equation}
The bracket is positive, so no choice of interior points returns $\Delta_1$ unless $E_A=0$, that is, unless $\Delta_1=\Delta_2$.

If I compare slab averages instead, \eqref{eq:profiles} gives $\bar V_A=E_AL_A/2$ and $\bar V_B=\Delta_1-E_BL_B/2$. Using \eqref{eq:closure},
\begin{equation}
\bar V_B-\bar V_A=\Delta_1-\frac{E_AL_A+E_BL_B}{2}=\frac{\Delta_1+\Delta_2}{2}.
\label{eq:mean}
\end{equation}
The raw line-up is the mean of the two steps, and neither thickness nor permittivity appears in it. If I multiply both thicknesses by $k$, the fields in \eqref{eq:field} fall as $1/k$, but the potential drops $E_AL_A$ and $E_BL_B$ stay the same. A larger cell therefore flattens the slopes and leaves the error of the averaged line-up unchanged.

\subsection*{Extrapolating the fields out}

I fit a straight line to $V$ inside each slab and continue both lines to the interface planes. At interface 1 the difference is $V_B(0)-V_A(0)=\Delta_1$. At interface 2 the neighbouring A slab is a periodic image, so its edge has the potential $V_A(-L_A)$, and the difference is $V_B(L_B)-V_A(-L_A)=\Delta_1-E_BL_B-E_AL_A=\Delta_2$. In terms of averages and fitted slopes,
\begin{equation}
\Delta_{1,2}=\bar V_B-\bar V_A\pm\frac{E_AL_A+E_BL_B}{2},
\label{eq:extrap}
\end{equation}
with the upper sign for interface 1.

The extrapolation needs a plane. If I place interface 1 at $z=\delta$ instead of $z=0$, the same two lines give
\begin{equation}
V_B(\delta)-V_A(\delta)=\Delta_1+(E_A-E_B)\,\delta .
\label{eq:shift}
\end{equation}
The choice of plane thus matters when the two fields differ.

For the valence-band offset, let $v_A$ and $v_B$ be the bulk valence-band maxima measured from the averaged electron potential energy $-eV$. The offset, B minus A, at interface $i$ is $v_B-v_A-e\Delta_i$. Replacing $\Delta_1$ by the raw value \eqref{eq:mean} shifts the offset at interface 1 by $+e(\Delta_1-\Delta_2)/2$, and the same replacement at interface 2 shifts its offset by the opposite amount.

\subsection*{Numerical illustration: Al$_2$O$_3$/SiO$_2$}

I take corundum with its $c$ axis along $z$ and relaxed ions. The compiled values are $a=$ 4.7589~\AA{} and $c=$ 12.991~\AA{} (Lallet 2009), and a static permittivity along $c$ of $\varepsilon_A=$ 11.614 (Stokey 2021). Slab A is 2 lattice constants $c$ thick, so $L_A=$ 2.60~nm. I choose $L_B=$ 2~nm. The remaining parameters are assumed: $\varepsilon_B=$ 3.9 for the SiO$_2$ slab, and steps $\Delta_1=$ 0.7~V and $\Delta_2=$ 0.4~V for the two terminations. The results below are those of this model.

By \eqref{eq:dipole}, the steps differ because the interface dipoles differ by $\varepsilon_0(\Delta_1-\Delta_2)$ per area. On one basal cell of area $\sqrt3\,a^2/2$ this is 0.156~debye.

The denominator of $E_A$ in \eqref{eq:field} is 8.55~nm, and the fields are
\begin{center}
\begin{tabular}{lcc}
slab & field (V/nm) & potential drop (V)\\
Al$_2$O$_3$ & 0.0351 & 0.0911\\
SiO$_2$ & 0.104 & 0.209
\end{tabular}
\end{center}
The drops add up to 0.300~V, which is $\Delta_1-\Delta_2$, as \eqref{eq:closure} demands. The field is larger in SiO$_2$, the slab with the smaller permittivity.

The slab averages alone give a line-up of 0.550~V. Used at interface 1, this value shifts the valence-band offset by 0.150~eV. Adding and subtracting half the total drop, as in \eqref{eq:extrap}, returns 0.700~V for interface 1 and 0.400~V for interface 2. If I move the plane of interface 1 by 0.1~nm into SiO$_2$, \eqref{eq:shift} lowers its extrapolated step by 0.00694~V.